# Real plane-wave Hamiltonians: inversion, shifted origins and spin-orbit coupling: test program

```python
"""
Result under test: for a spinless periodic Hamiltonian H = p^2/2m + V with an
inversion centre at r0, the plane-wave matrix H(k) becomes real symmetric at
every k after D^dagger H D, D = diag(exp(-i G.r0)); for r0 = 0 it is real as it
stands.  With spin-orbit coupling (alpha/hbar) sigma.(grad V x p) no
k-independent basis does this in general; one exception is a set of
waves whose vectors K all lie in one plane through K = 0.
Symbols: G reciprocal lattice vector, K = k+G, V(G) Fourier coefficient of V.
Lengths in angstrom, energies in eV.  Model: Gaussian wells, diamond structure.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import svdvals

rng = np.random.default_rng(4)
kin = const.hbar**2 / (2 * const.m_e) / const.e * 1e20      # hbar^2/2m
alpha_pauli = (const.hbar / (2 * const.m_e * const.c))**2 * 1e20
edge, width, depth, depth_b = 5.0, 1.0, 20.0, 12.0
alpha, e_proj = 0.02, 2.0
cell = edge / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
volume = abs(np.linalg.det(cell))
atoms = np.array([[0, 0, 0], [edge / 4] * 3])
centre = atoms[1] / 2
unit = 2 * np.pi / edge

miller = [h for h in itertools.product(range(-3, 4), repeat=3)
          if len({x % 2 for x in h}) == 1 and np.dot(h, h) <= 11]
miller.sort(key=lambda h: np.dot(h, h))
G = unit * np.array(miller, float)
nG = len(G)
sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])

# ---- real-space potential and gradient on a grid in the primitive cell ----
n = 16
frac = np.array(list(itertools.product(range(n), repeat=3))) / n
points = frac @ cell
waves = np.exp(1j * points @ G.T)


def element(f):
    """Matrix of a local function between plane waves, by quadrature."""
    return waves.conj().T @ (f[:, None] * waves) / len(points)


def potential_matrices(depths):
    v = np.zeros(len(points))
    grad = np.zeros((len(points), 3))
    for shift in itertools.product(range(-3, 4), repeat=3):
        for u, tau in zip(depths, atoms):
            d = points - tau - np.array(shift) @ cell
            well = -u * np.exp(-np.sum(d * d, axis=1) / width**2)
            v += well
            grad += -2 * d / width**2 * well[:, None]
    return element(v), np.stack([element(grad[:, c]) for c in range(3)], -1)


V, gradV = potential_matrices([depth, depth])
Vb, gradVb = potential_matrices([depth, depth_b])


def kinetic(k):
    return np.diag(kin * np.sum((k + G)**2, axis=1))


def phase_fix(M, r0):
    D = np.exp(-1j * G @ r0)
    if len(M) == 2 * nG:
        D = np.repeat(D, 2)
    return D.conj()[:, None] * M * D[None, :]


def max_imag(M):
    return np.max(np.abs(np.imag(M)))


# ---- Fourier coefficients: quadrature against the derived formula ----
dG = G[:, None, :] - G[None, :, :]
form = -depth * np.pi**1.5 * width**3 / volume \
    * np.exp(-np.sum(dG**2, axis=-1) * width**2 / 4)
V_fixed = phase_fix(V, centre)
assert np.allclose(V_fixed, 2 * form * np.cos(dG @ centre), atol=1e-10)
assert max_imag(V) > 0.1

# ---- nonlocal p projectors, overlaps by quadrature around one atom ----
line = np.linspace(-5, 5, 31)
local = np.array(list(itertools.product(line, repeat=3)))
dv = (line[1] - line[0])**3
beta = local * np.exp(-np.sum(local**2, axis=1) / width**2)[:, None]
beta /= np.sqrt(np.sum(beta[:, 0]**2) * dv)


def nonlocal_matrix(k):
    K = k + G
    overlap = np.exp(-1j * K @ local.T) @ beta * dv / np.sqrt(volume)
    total = np.zeros((nG, nG), complex)
    for tau in atoms:
        b = np.exp(-1j * K @ tau)[:, None] * overlap
        total += e_proj * b @ b.conj().T
    return total


norm2 = 1 / (width**2 / 4 * (np.pi * width**2 / 2)**1.5)
worst_before, worst_after, worst_other = [], [], []
for _ in range(5):
    k = unit * rng.uniform(-0.5, 0.5, 3)
    K = k + G
    radial = width**2 / 2 * np.pi**1.5 * width**3 \
        * np.exp(-np.sum(K**2, axis=1) * width**2 / 4)
    nl = nonlocal_matrix(k)
    nl_formula = e_proj * norm2 / volume * np.outer(radial, radial) \
        * (K @ K.T) * 2 * np.cos(dG @ centre)
    assert np.allclose(phase_fix(nl, centre), nl_formula, atol=1e-7)
    H = kinetic(k) + V + nl
    worst_before.append(max_imag(H))
    worst_after.append(max_imag(phase_fix(H, centre)))
    worst_other.append(max_imag(phase_fix(H, centre + cell[0] / 2)))
assert min(worst_before) > 0.1
assert max(worst_after) < 1e-10 and max(worst_other) < 1e-10

# ---- levels and eigenvectors at a general k ----
k0 = unit * np.array([0.3, 0.2, 0.1])
H0 = kinetic(k0) + V
levels, vectors = np.linalg.eigh(H0)
H_real = phase_fix(H0, centre).real.copy()
levels_real = np.linalg.eigvalsh(H_real)
assert np.allclose(levels, levels_real, atol=1e-9)
assert levels[1] - levels[0] > 1e-3
c_raw = vectors[:, 0]
c_fixed = np.exp(1j * G @ centre) * c_raw
# |sum c^2| = 1 exactly when a unit vector is real up to one overall phase
real_raw, real_fixed = abs(np.sum(c_raw**2)), abs(np.sum(c_fixed**2))
assert abs(real_fixed - 1) < 1e-9 and real_raw < 0.999


# ---- loop products decide whether any diagonal phases can work ----
def loop_imag(M):
    return np.max(np.abs(np.imag(np.einsum('ij,jk,ki->ijk', M, M, M))))


loop_equal, loop_unequal = loop_imag(V), loop_imag(Vb)
assert loop_equal < 1e-9 and loop_unequal > 1e-2


# ---- spin-orbit coupling from the real-space gradient ----
def spin_orbit(k, grad):
    vec = np.cross(grad, (k + G)[None, :, :])
    return alpha * sum(np.kron(vec[:, :, c], sigma[c]) for c in range(3))


def spinor(k, v, grad):
    return np.kron(kinetic(k) + v, np.eye(2)) + spin_orbit(k, grad)


K0 = k0 + G
KxK = np.cross(K0[:, None, :], K0[None, :, :])
so_formula = sum(np.kron(1j * alpha * V * KxK[:, :, c], sigma[c])
                 for c in range(3))
so0 = spin_orbit(k0, gradV)
assert np.allclose(so0, so_formula, atol=1e-9)
assert np.allclose(so0, so0.conj().T, atol=1e-9)
so_fixed = phase_fix(so0, centre)
so_imag = max_imag(so_fixed)
assert so_imag > 1e-2
y_part = phase_fix(np.kron(alpha * np.cross(gradV, K0[None])[:, :, 1],
                           sigma[1]), centre)
assert max_imag(y_part) < 1e-9 and np.max(np.abs(y_part)) > 1e-2

HS = phase_fix(spinor(k0, V, gradV), centre)
flip = np.kron(np.eye(nG), 1j * sigma[1])
assert np.allclose(flip @ HS.conj() @ flip.T, HS, atol=1e-9)
assert np.allclose(flip @ flip.conj(), -np.eye(2 * nG))
so_levels = np.linalg.eigvalsh(HS)
pair_gap = np.max(np.abs(so_levels[1::2] - so_levels[::2]))
assert pair_gap < 1e-9
b_levels = np.linalg.eigvalsh(spinor(k0, Vb, gradVb))
b_split = np.max((b_levels[1::2] - b_levels[::2])[:4])
assert b_split > 1e-6


# ---- matrices commuting with H(k) at several k ----
def commuting_dimension(matrices):
    one = np.eye(len(matrices[0]))
    rows = np.vstack([np.kron(M, one) - np.kron(one, M.T) for M in matrices])
    s = np.sort(svdvals(rows))
    count = int(np.sum(s < 1e-9))
    assert s[count] > 1e-7          # clear gap above the zero values
    return count, s[count]


def restrict(M, waves_kept):
    idx = np.array([[2 * i, 2 * i + 1] for i in waves_kept]).ravel()
    return M[np.ix_(idx, idx)]


small = [i for i, h in enumerate(miller) if np.dot(h, h) <= 3]
ks = unit * np.array([[0.3, 0.2, 0.1], [-0.15, 0.37, 0.22], [0.05, -0.28, 0.41]])
with_so = [restrict(phase_fix(spinor(k, V, gradV), centre), small) for k in ks]
no_so = [restrict(phase_fix(np.kron(kinetic(k) + V, np.eye(2)), centre), small)
         for k in ks]
dim_so, gap_so = commuting_dimension(with_so)
dim_no, gap_no = commuting_dimension(no_so)
assert dim_so == 1 and dim_no == 4

# ---- planar exception: all K perpendicular to (1,-1,0) ----
planar = [i for i in small if miller[i][0] == miller[i][1]]
ks_planar = unit * np.array([[0.3, 0.3, 0.1], [-0.15, -0.15, 0.37],
                             [0.22, 0.22, -0.28]])
flat = [restrict(phase_fix(spinor(k, V, gradV), centre), planar)
        for k in ks_planar]
sigma_n = (sigma[0] - sigma[1]) / np.sqrt(2)
turn = np.linalg.eigh(sigma_n)[1] @ np.linalg.eigh(sigma[1])[1].conj().T
assert np.allclose(turn.conj().T @ sigma_n @ turn, sigma[1])
turn_all = np.kron(np.eye(len(planar)), turn)
flat_before = max(max_imag(M) for M in flat)
flat_after = max(max_imag(turn_all.conj().T @ M @ turn_all) for M in flat)
assert flat_before > 1e-3 and flat_after < 1e-9
dim_flat, gap_flat = commuting_dimension(flat)
assert dim_flat == 2

# ---- printed numbers ----
print(f"hbar^2/2m = {kin:.5f} eV A^2")
print(f"cubic edge = {edge:.1f} A, cell volume = {volume:.2f} A^3")
print(f"well depth = {depth:.1f} eV, width parameter = {width:.1f} A")
print(f"inversion centre, each coordinate = {centre[0]:.3f} A")
print(f"number of plane waves = {nG}")
for h in [(1, 1, 1), (1, 1, -1), (2, 2, 0)]:
    i = miller.index(h)
    print(f"G={h}: one-atom coefficient = {form[i, 0]:.4f} eV")
    print(f"   G.r0 = {np.degrees(G[i] @ centre):.1f} deg")
    print(f"   V(G), origin on atom = {V[i, 0].real:.4f} "
          f"{V[i, 0].imag:+.4f} i eV")
    print(f"   V(G) after phase fix = {V_fixed[i, 0].real:.4f} eV")
print("k in units of 2 pi/a =", np.round(k0 / unit, 3))
print("lowest levels, complex matrix (eV):", np.round(levels[:4], 5))
print("lowest levels, real matrix (eV):   ", np.round(levels_real[:4], 5))
print(f"lowest level = {levels[0] * const.e * 1e7:.5e} erg")
print(f"matrix storage: complex {H0.nbytes} bytes, real {H_real.nbytes} bytes")
print(f"|sum c^2| lowest state: raw {real_raw:.4f}, fixed {real_fixed:.10f}")
print(f"p-projector strength = {e_proj:.1f} eV; 5 random k, with projectors:")
print(f"   largest |Im H| before fix = {max(worst_before):.4f} eV")
print(f"   largest |Im H| after fix = {max(worst_after):.1e} eV")
print(f"   same, centre moved by a1/2 = {max(worst_other):.1e} eV")
print(f"second well in two-species crystal = {depth_b:.1f} eV")
print(f"largest |Im loop product|, equal atoms = {loop_equal:.1e} eV^3")
print(f"largest |Im loop product|, unequal atoms = {loop_unequal:.4f} eV^3")
print(f"alpha: model = {alpha:.3f} A^2, Pauli = {alpha_pauli:.4e} A^2")
print(f"largest |Im H_so| after phase fix = {so_imag:.4f} eV")
print("lowest spin-orbit levels (eV):", np.round(so_levels[:8], 5))
print(f"largest splitting within pairs, equal atoms = {pair_gap:.1e} eV")
print(f"largest splitting, 4 lowest pairs, unequal atoms = {b_split:.3e} eV")
print(f"waves in commuting-matrix test = {len(small)}, k points = {len(ks)}")
print(f"   dimension without spin-orbit = {dim_no}, with = {dim_so}")
print(f"   next singular value: without {gap_no:.2e}, with {gap_so:.2e} eV")
print(f"planar set: waves = {len(planar)}, dimension = {dim_flat}, "
      f"next singular value = {gap_flat:.2e} eV")
print(f"   largest |Im H| before spin turn = {flat_before:.4f} eV")
print(f"   largest |Im H| after spin turn = {flat_after:.1e} eV")
print("tests ok")
```

Running it gives:

```
hbar^2/2m = 3.80998 eV A^2
cubic edge = 5.0 A, cell volume = 31.25 A^3
well depth = 20.0 eV, width parameter = 1.0 A
inversion centre, each coordinate = 0.625 A
number of plane waves = 51
G=(1, 1, 1): one-atom coefficient = -1.0903 eV
   G.r0 = 135.0 deg
   V(G), origin on atom = -1.0903 -1.0903 i eV
   V(G) after phase fix = 1.5419 eV
G=(1, 1, -1): one-atom coefficient = -1.0903 eV
   G.r0 = 45.0 deg
   V(G), origin on atom = -1.0903 +1.0903 i eV
   V(G) after phase fix = -1.5419 eV
G=(2, 2, 0): one-atom coefficient = -0.1515 eV
   G.r0 = 180.0 deg
   V(G), origin on atom = -0.3029 -0.0000 i eV
   V(G) after phase fix = 0.3029 eV
k in units of 2 pi/a = [0.3 0.2 0.1]
lowest levels, complex matrix (eV): [-7.4967   3.05134  5.91566  8.08177]
lowest levels, real matrix (eV):    [-7.4967   3.05134  5.91566  8.08177]
lowest level = -1.20110e-11 erg
matrix storage: complex 41616 bytes, real 20808 bytes
|sum c^2| lowest state: raw 0.9301, fixed 1.0000000000
p-projector strength = 2.0 eV; 5 random k, with projectors:
   largest |Im H| before fix = 1.6363 eV
   largest |Im H| after fix = 6.0e-15 eV
   same, centre moved by a1/2 = 6.9e-15 eV
second well in two-species crystal = 12.0 eV
largest |Im loop product|, equal atoms = 9.5e-15 eV^3
largest |Im loop product|, unequal atoms = 0.4192 eV^3
alpha: model = 0.020 A^2, Pauli = 3.7280e-06 A^2
largest |Im H_so| after phase fix = 0.2191 eV
lowest spin-orbit levels (eV): [-7.49701 -7.49701  3.04527  3.04527  5.90543  5.90543  8.06337  8.06337]
largest splitting within pairs, equal atoms = 1.7e-13 eV
largest splitting, 4 lowest pairs, unequal atoms = 3.828e-02 eV
waves in commuting-matrix test = 9, k points = 3
   dimension without spin-orbit = 4, with = 1
   next singular value: without 7.28e-01, with 1.10e-01 eV
planar set: waves = 5, dimension = 2, next singular value = 1.08e-01 eV
   largest |Im H| before spin turn = 0.0262 eV
   largest |Im H| after spin turn = 6.7e-16 eV
tests ok
```
